\section*{Why umklapp merging freezes out: the role of a faster product branch}

\section{Definitions and conventions}

Two phonons with wavevectors $\mathbf q_1,\mathbf q_2$ merge into a third, $\mathbf q_3$. All three lie in the first Brillouin zone. Crystal momentum and energy obey
\begin{equation}
\mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf G',\qquad
\omega_1+\omega_2=\omega_3 ,
\label{cons}
\end{equation}
where $\mathbf G'$ is a reciprocal lattice vector. The event is normal if $\mathbf G'=0$ and umklapp otherwise. The length of the shortest nonzero reciprocal vector is $G$. I write $\mathbf Q=\mathbf q_1+\mathbf q_2$, use plain letters for lengths, and call $E=\hbar(\omega_1+\omega_2)$ the total incoming energy.

The branches are linear and isotropic inside the zone: $\omega=v_Tq$ for transverse (T) and $\omega=v_Lq$ for longitudinal (L) phonons, with $v_L>v_T$. The one-speed model has $\omega=vq$ for every phonon. Energy conservation is taken as sharp, as in the golden rule. Energies are in meV, lengths in nm and temperatures in K.

A simple explanation of the freeze-out runs: the combined wavevector is at least $G/2$, so with one speed $v$ the incoming phonons need at least $\hbar vG/2$, and such phonons are exponentially rare. The inequality is correct, but the explanation is incomplete. With one speed the umklapp merging rate is zero at every temperature. With linear branches, an exponential freeze-out of this three-phonon merging needs a product on a faster branch, and its activation energy is then larger than the bound. Four-phonon umklapp is a different case, taken up at the end. The contributions of momentum, energy conservation, thermal occupation and phase space are separated below.

\section{First contribution: momentum}

The first zone contains the points nearer to the origin than to any other reciprocal lattice point. In an umklapp event $\mathbf Q$ lies outside it, so some $\mathbf G'$ satisfies $|\mathbf Q-\mathbf G'|\le Q$. Squaring gives
\begin{equation}
Q^2-2\mathbf Q\cdot\mathbf G'+G'^2\le Q^2
\;\Rightarrow\; \mathbf Q\cdot\mathbf G'\ge \tfrac12G'^2
\;\Rightarrow\; Q\ge\tfrac12G'\ge\tfrac12G .
\end{equation}
The triangle inequality $q_1+q_2\ge Q$ then yields, for one speed,
\begin{equation}
E=\hbar v(q_1+q_2)\ge\hbar vQ\ge\tfrac12\hbar vG .
\label{bound}
\end{equation}
Only the sum is bounded. One phonon may lie well below $G/4$ if its partner makes up the difference.

This is a necessary condition. It says nothing about whether a final state with the right energy exists.

\section{Second contribution: energy conservation}

\subsection{One speed: no phase space}

Since $\mathbf q_3=\mathbf Q-\mathbf G'$ is in the first zone, it is the shortest vector that differs from $\mathbf Q$ by a reciprocal vector. Hence
\begin{equation}
q_3\le Q\le q_1+q_2 .
\end{equation}
Energy conservation demands $q_3=q_1+q_2$, so both inequalities must be equalities: the incoming phonons are collinear, and $\mathbf Q$ lies exactly on a zone face.

To see that this set carries no rate, split the mismatch into two non-negative parts,
\begin{equation}
f=q_1+q_2-q_3=(q_1+q_2-Q)+(Q-q_3).
\end{equation}
At fixed $\mathbf Q$, the points $\mathbf q_1$ with $q_1+q_2-Q<\eta$ fill a spheroid with foci at $0$ and $\mathbf Q$. Its semi-axes are $a=(Q+\eta)/2$ and $b=\frac12\sqrt{(Q+\eta)^2-Q^2}\approx\sqrt{Q\eta/2}$, so its volume is
\begin{equation}
\tfrac{4\pi}{3}ab^2\approx\tfrac{4\pi}{3}\,\tfrac Q2\,\tfrac{Q\eta}{2}
=\tfrac{\pi}{3}Q^2\eta .
\end{equation}
Let $\mathbf Q$ lie a small distance $s$ beyond the face belonging to $\mathbf G'$, so that $\mathbf Q\cdot\mathbf G'=G'^2/2+sG'$. Then
\begin{equation}
Q-q_3=\frac{Q^2-q_3^2}{Q+q_3}
=\frac{2\mathbf Q\cdot\mathbf G'-G'^2}{Q+q_3}\approx\frac{sG'}{Q}.
\end{equation}
To leading order in $\varepsilon$, the volume with $f<\varepsilon$, per unit area of the face, is at most
\begin{equation}
\int_0^{\varepsilon Q/G'}\!\frac{\pi Q^2}{3}\Bigl(\varepsilon-\frac{sG'}{Q}\Bigr)ds
=\frac{\pi Q^3}{6G'}\,\varepsilon^2 ,
\end{equation}
because the zone limits on $\mathbf q_1,\mathbf q_2$ can only cut the spheroid. The golden rule needs the density at zero mismatch, the derivative of this volume at $\varepsilon=0$, which vanishes. For normal merging $q_3=Q$, the second part of $f$ is absent, the volume is linear in $\varepsilon$, and the density stays finite.

A sample of 2.4 million random pairs in the fcc zone tested this. Every umklapp pair had $Q\ge G/2$ and a positive mismatch. Between $\varepsilon=0.02\,G$ and $0.04\,G$ the number of pairs grew with the power 2.08 for umklapp and 1.10 for normal merging, against the small-$\varepsilon$ values 2 and 1.

\subsection{Two speeds: a higher threshold}

A T product with T partners is the one-speed case again, and so is L+L$\to$L. If an L phonon merges into a T product, then $v_T(q_1+q_2)<\omega_1+\omega_2=v_Tq_3$, which contradicts $q_3\le q_1+q_2$. This leaves T+T$\to$L and T+L$\to$L.

For T+T$\to$L, $q_1+q_2=E/\hbar v_T$ and $q_3=E/\hbar v_L$. Since $\mathbf G'=\mathbf Q-\mathbf q_3$,
\begin{equation}
G\le G'\le Q+q_3\le\frac{E}{\hbar}\Bigl(\frac1{v_T}+\frac1{v_L}\Bigr)
\;\Rightarrow\;
E\ge E_U=\hbar G\,\frac{v_Tv_L}{v_T+v_L}.
\label{EU}
\end{equation}
Equality holds for collinear phonons along the shortest $\mathbf G$, with
\begin{equation}
Q_0=\frac{v_L}{v_T+v_L}G,\qquad K_0=\frac{v_T}{v_T+v_L}G ,
\end{equation}
where $K_0$ is the length of $\mathbf q_3$, which points against $\mathbf G$. As $v_L/(v_T+v_L)>\frac12$ and $v_T/(v_T+v_L)<\frac12$, the threshold lies between $\hbar v_TG/2$ and $\hbar v_LG/2$. The product is short of the zone face by a finite margin, so there is room for final states around it.

For T+L$\to$L let $\mathbf q_1$ be the T phonon and $q_{1x}\le G'/2$ its component along $\mathbf G'$. Projecting (\ref{cons}) on $\mathbf G'$ gives $q_2+q_3\ge G'-q_{1x}$. Energy conservation gives $v_Lq_2=E/\hbar-v_Tq_1$ and $v_Lq_3=E/\hbar$. Adding these and using $q_1\ge q_{1x}$,
\begin{align}
\frac{2E}{\hbar}&=v_Tq_1+v_L(q_2+q_3)
\ge v_LG'-(v_L-v_T)q_{1x}\nonumber\\
&\ge v_LG'-\tfrac12(v_L-v_T)G'=\tfrac12(v_L+v_T)G' .
\end{align}
Thus $E\ge\hbar G(v_T+v_L)/4$. It exceeds $E_U$ because $(v_T+v_L)^2-4v_Tv_L=(v_L-v_T)^2>0$. At low temperature T+T$\to$L therefore dominates among the merging processes.

A constrained minimization over all six wavevector components tested both thresholds. For $v_L/v_T=2$ it gave 0.66667 and 0.75000 in units of $\hbar v_TG$, equal to the formulas $2/3$ and $3/4$ to the digits shown.

\section{Third contribution: thermal occupation}

The merging rate carries the factor $n_1n_2(1+n_3)$, where $n=1/(e^{\hbar\omega/k_BT}-1)$. From this definition, $n=e^{-\hbar\omega/k_BT}(1+n)$. Applying it to $n_1$ and $n_2$ gives
\begin{equation}
n_1n_2(1+n_3)=e^{-E/k_BT}(1+n_1)(1+n_2)(1+n_3).
\label{bose}
\end{equation}
Every allowed event thus carries an exponential of the total energy, however the energy is shared. With $E\ge E_U$, this is the source of the freeze-out. Without a positive threshold, soft phonons would remove the exponential; without final states, there would be nothing to freeze.

\section{Fourth contribution: phase space above threshold}

In the long-wave form of the cubic coupling each phonon contributes a strain factor $q$ and an amplitude factor $\omega^{-1/2}$, so the squared coupling is proportional to $q_1q_2q_3$. Its dependence on polarization and angle is neglected. Up to a constant, the equilibrium event rate for one shortest $\mathbf G$ is
\begin{equation}
R=\int d^3q_1\,d^3q_2\;q_1q_2q_3\,n_1n_2(1+n_3)\,
\delta(\omega_1+\omega_2-\omega_3).
\end{equation}
For one speed the integrand multiplying the delta function is bounded, since $qn\le k_BT/\hbar v$. The vanishing density found above therefore makes $R=0$.

For T+T$\to$L put $\omega=E/\hbar$, $\omega_U=E_U/\hbar$, and insert $1=\int d\omega\,\delta(\omega-\omega_1-\omega_2)$. At fixed $\mathbf Q$, use $q_2^2=q_1^2+Q^2-2q_1Q\cos\theta$, so $q_2\,dq_2=q_1Q\,|d\cos\theta|$ at fixed $q_1$, and
\begin{equation}
d^3q_1=2\pi q_1^2dq_1|d\cos\theta|=\frac{2\pi}{Q}q_1q_2\,dq_1dq_2 .
\end{equation}
With $p=q_1+q_2$ and $d=q_1-q_2$ one has $dq_1dq_2=\frac12dp\,dd$ and $q_1q_2=(p^2-d^2)/4$. The delta function sets $p=\omega/v_T$ and contributes $1/v_T$. At threshold $p=Q_0$. Each collinear phonon must satisfy $q\le G/2$, so $(Q_0+|d|)/2\le G/2$, which means $|d|\le G-Q_0=K_0$. The inner integral is
\begin{align}
I_0&=\frac{\pi}{Q_0v_T}\int_{-K_0}^{K_0}\Bigl(\frac{Q_0^2-d^2}{4}\Bigr)^2dd
\nonumber\\
&=\frac{\pi}{8Q_0v_T}\Bigl(Q_0^4K_0-\tfrac23Q_0^2K_0^3+\tfrac15K_0^5\Bigr).
\end{align}
The same coordinates for $\mathbf Q$, with foci at $0$ and $\mathbf G$, give $d^3Q=(2\pi/G)Qq_3\,dQ\,dq_3$. The factor $\delta(\omega-v_Lq_3)$ sets $q_3=\omega/v_L$. The length $Q$ runs from $G-\omega/v_L$ to $\omega/v_T$, an interval of width
\begin{equation}
\omega\Bigl(\frac1{v_T}+\frac1{v_L}\Bigr)-G=\frac{G}{\omega_U}(\omega-\omega_U).
\end{equation}
To leading order all other factors take their threshold values, and the weighted phase-space density is
\begin{equation}
J(\omega)\approx\frac{2\pi}{G}\frac{K_0^2}{v_L}Q_0I_0\frac{G}{\omega_U}(\omega-\omega_U)
=C(\omega-\omega_U),\quad
C=\frac{2\pi K_0^2Q_0I_0}{v_L\omega_U}.
\end{equation}
Neither incoming phonon is soft at threshold: the smaller wavevector is at least $(Q_0-K_0)/2>0$. The factors $1+n$ in (\ref{bose}) therefore tend to one, and
\begin{equation}
R\approx C\int_{\omega_U}^{\infty}(\omega-\omega_U)e^{-\hbar\omega/k_BT}d\omega
=C\Bigl(\frac{k_BT}{\hbar}\Bigr)^2e^{-E_U/k_BT}.
\label{law}
\end{equation}
Direct integration of $R$, with the full fcc zone and all Bose factors, tested this law for $v_L/v_T=2$. The ratio of $R$ to (\ref{law}) was 1.062 at $E_U/k_BT=200$ and 1.031 at 400, with a sampling error of about 0.0005. Removing the correction linear in $T$ gives 1 to within about 0.001. After division by $T^2$, the activation energy between these points was 0.6668 in units of $\hbar v_TG$. This agrees with $E_U$ (0.6667) and excludes the momentum bound (0.5).

\subsection{Return to one speed}

If $v_L\to v_T$ in (\ref{law}), $C$ does not vanish, although the one-speed rate does. The law fails there because its derivation needs room around the product. The distance of $\mathbf q_3$ from the zone face is
\begin{equation}
\frac G2-K_0=\frac G2\,\frac{v_L-v_T}{v_L+v_T},
\end{equation}
and it must exceed the thermal spread of $Q$, which is of order $Gk_BT/E_U$ by the interval width above. At fixed $E_U/k_BT=23.48$ the full rate divided by (\ref{law}) is 1.13 for $v_L/v_T=1.1$ and 0.017 for 1.001. At 1.1 the distance to the face is $0.024\,G$, already below the spread of about $0.043\,G$, so the nearness of 1.13 to one does not show that the law holds there. At 1.001 the distance is only $0.00025\,G$. The final states disappear, and the rate with them.

\section{Weighing the contributions in an example}

Take rough parameters in the regime of InP: lattice constant 0.59 nm, $v_T=2.5$ km/s, $v_L=5.0$ km/s. They are treated as exact below so that the arithmetic can be followed; the further digits carry no information about the material. The shortest reciprocal vectors of the fcc lattice are of type $[111]$, with $G=2\pi\sqrt3/(0.59\ \mathrm{nm})=18.45\ \mathrm{nm}^{-1}$. The momentum bound is $\hbar v_TG/2=15.18$ meV. Energy conservation multiplies it by $2v_L/(v_T+v_L)=4/3$:
\begin{equation}
E_U=\tfrac43\times15.18\ \mathrm{meV}\approx20.2\ \mathrm{meV},
\qquad E_U/k_B\approx235\ \mathrm K .
\end{equation}
The T+L$\to$L threshold is 22.8 meV.

At 10 K the exponential is $2.25\times10^{-8}$ with the momentum bound and $6.34\times10^{-11}$ with $E_U$. Using the bound as the activation energy would overestimate this factor about 350 times.

The rate $R$ considered next is that of T+T$\to$L alone. The exponential of T+L$\to$L is smaller by a factor 0.05 at 10 K and 0.23 at 20 K, so that process is a correction which grows with temperature and is not included. $R$ also counts only one shortest $\mathbf G$. The six reciprocal vectors of type $[200]$ are 15\% longer, which puts their T+T$\to$L threshold at 23.4 meV. Together they add about 4\% at 10 K and 19\% at 20 K to the T+T$\to$L rate summed over the eight $[111]$ vectors, and are left out as well. Between 10 and 20 K the full rate $R$ for one shortest $\mathbf G$ rises by a factor of $7.6\times10^5$, which splits as
\begin{equation}
\underbrace{\frac{7.96\times10^{-6}}{6.34\times10^{-11}}}_{1.26\times10^5}
\times\underbrace{\Bigl(\frac{20}{10}\Bigr)^2}_{4}
\times\underbrace{\frac{2.537}{1.681}}_{1.51}
\approx7.6\times10^5 .
\end{equation}
The exponential dominates, the phase-space factor $T^2$ comes next, and the last factor is the change in the ratio of the full rate to (\ref{law}). That ratio is already 1.68 at 10 K. The two ratios carry a sampling error of about 0.003. For $v_L/v_T=2$ the next order of the phase-space density is $J\approx C(\omega-\omega_U)[1+6.0(\omega-\omega_U)/\omega_U]$, so the correction linear in $T$ is about $12.0\,k_BT/E_U$. It accounts for 0.51 of the excess 0.68; the rest is of higher order. The law thus gives the strong temperature dependence here, but not an accurate prefactor.

\section{What the linear model leaves out}

In real InP the linear branches are a poor assumption at large wavevectors, because the transverse branch flattens strongly towards the zone edge. Rough edge energies along $[111]$ are 7 meV for T and 20 meV for L, whereas the linear T branch reaches 15.18 meV. As a simple replacement, let each branch follow $\omega=cq/\sqrt{1+(cq/\omega_s)^2}$, with the same initial speed $c$ and with $\omega_s$ chosen to meet the edge energy. Two T phonons on this line then carry at most 14 meV, so the linear threshold configuration does not exist. For collinear phonons the new T+T$\to$L threshold is 12.6 meV, and that for T+L$\to$L is 16.2 meV. At 10 K the lower threshold raises the exponential by about $7\times10^3$.

The value 12.6 meV lies below the supposed minimum of 15.18 meV. There is no contradiction: (\ref{bound}) uses $\omega\ge vq$, which a flattened branch violates. The repaired bound uses the smallest ratio $\omega/q$. On this line it belongs to the T zone edge and gives 7 meV, a safe but loose limit for collinear phonons. The zone corners lie farther from the origin; if the same branch is used in every direction, they lower the limit for the whole zone to about 5.7 meV.

Elastic anisotropy also matters. If the slowest sound speed in any direction is roughly 2.1 km/s, linear branches guarantee only that $E$ is at least about 13 meV; this is a floor, not an estimate of the threshold. Optical products, at roughly 38 meV, carry an exponential $3\times10^{-5}$ times that of $E_U$ at 20 K, so they are minor there. At 300 K, $E_U/k_BT=0.78$ and nothing is frozen.

The figure of 20.2 meV is therefore a property of the linear model, not a prediction for InP. Only three-phonon merging has been treated. Four-phonon umklapp, $\mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf q_4+\mathbf G'$, is allowed with a single speed: $G\le q_1+q_2+q_3+q_4=2E/\hbar v$ gives the threshold $\hbar vG/2$, and above it the energy mismatch takes both signs, so the density of final states is finite. For T+T$\to$T+T the momentum bound is thus the activation energy, which is lower than $E_U$; the size of this higher-order rate is not estimated here. Nor is $R$ a thermal conductivity. Once umklapp events are rare, boundaries and defects can limit the heat flow, and they are not included here. The numerical output follows these notes.

\section*{Calculated quantities}
\begin{verbatim}
ONE SPEED, lengths in units of G
random pairs: 2399647
smallest |q1+q2|, umklapp: 0.5004
smallest q1+q2 lengths, umklapp: 0.5044
smallest energy mismatch / (hbar v G): 0.00098
mismatch power, umklapp: 2.08
mismatch power, normal: 1.10
TWO SPEEDS, energies in units of hbar vT G
vL/vT=1.4: T+T->L search 0.58333, formula 0.58333
vL/vT=1.4: T+L->L search 0.60000, formula 0.60000
vL/vT=2.0: T+T->L search 0.66667, formula 0.66667
vL/vT=2.0: T+L->L search 0.75000, formula 0.75000
rate/law at E_U/kT=200: 1.0621
rate/law at E_U/kT=400: 1.0310
rate/law extrapolated to T=0: 0.9998
fitted activation energy: 0.6668
EXAMPLE, rough parameters in the regime of InP
lattice constant: 0.59 nm
vT: 2.5 km/s, vL: 5.0 km/s
G(111): 18.45 1/nm
bound hbar vT G/2: 15.18 meV
threshold E_U: 20.23 meV = 235 K
T+L->L threshold: 22.76 meV
E_U/kT at 10 K: 23.48, at 20 K: 11.74
exp(-E_U/kT) at 10 K: 6.34e-11
exp(-E_U/kT) at 20 K: 7.96e-06
exp(-bound/kT) at 10 K: 2.25e-08
full rate(20 K)/rate(10 K): 7.582e+05
law rate(20 K)/rate(10 K): 5.024e+05
full rate/law at 10 K: 1.681
full rate/law at 20 K: 2.537
shift of 10 K rate, half the points: -0.09 %
rate/law at same E_U/kT as 10 K, vL/vT=1.1: 1.1278
rate/law at same E_U/kT as 10 K, vL/vT=1.001: 0.0169
NEGLECTED EFFECTS, rough inputs
zone-edge energies T, L: 7.0, 20.0 meV
levelled T+T->L threshold: 12.62 meV
its shift from half the mesh: 0.0000 meV
levelled T+L->L threshold: 16.24 meV
levelled/linear exp factor at 10 K: 6.88e+03
slowest speed: 2.1 km/s, floor: 12.75 meV
optical product energy: 38.0 meV
optical/E_U exp factor at 20 K: 3.34e-05
E_U/kT at 300 K: 0.78
\end{verbatim}
